# Normal emissivity of a semitransparent wafer from incoherent multiple reflections: test program

```python
"""Normal emissivity of a semitransparent wafer.

Result under test:  emissivity = (1 - R)(1 - t)/(1 - R t)
R : power reflectivity of each lossless face (same from both sides)
t : exp(-alpha d), internal transmission of one pass
alpha : absorption coefficient, d : wafer thickness
Powers, not amplitudes, are added; the wafer is isothermal.
The example is a silicon wafer seen by an infrared pyrometer, with
rough round material parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, simpson
from scipy.optimize import brentq


def emissivity(R, t):
    return (1 - R) * (1 - t) / (1 - R * t)


def emissivity_unequal(Rf, Rb, t):
    return (1 - Rf) * (1 - t) * (1 + Rb * t) / (1 - Rf * Rb * t**2)


def wafer_reflectance(R, t):
    return R * (1 + t**2 - 2 * R * t**2) / (1 - R**2 * t**2)


def wafer_transmittance(R, t):
    return (1 - R)**2 * t / (1 - R**2 * t**2)


def trace_beam(Rf, Rb, t, passes=800):
    """Follow a unit beam entering the front face, pass by pass."""
    reflected, transmitted, absorbed = Rf, 0.0, 0.0
    power, heading_to_back = 1 - Rf, True
    for _ in range(passes):
        absorbed += power * (1 - t)
        power *= t
        if heading_to_back:
            transmitted += power * (1 - Rb)
            power *= Rb
        else:
            reflected += power * (1 - Rf)
            power *= Rf
        heading_to_back = not heading_to_back
    return reflected, transmitted, absorbed


def emitted_from_front(Rf, Rb, z, alpha, source):
    """Add thermal emission of all slices, following every bounce."""
    tau = cumulative_trapezoid(alpha, z, initial=0)
    t = np.exp(-tau[-1])
    at_front, at_back = np.exp(-tau), np.exp(tau - tau[-1])
    escaped = np.zeros_like(z)
    for _ in range(400):
        escaped += (1 - Rf) * at_front
        at_front, at_back = Rb * t * at_back, Rf * t * at_front
    return simpson(alpha * source * escaped, x=z)


def coherent_slab(n, x, d, lam):
    """Maxwell slab in air; x = alpha d. Returns reflectance,
    transmittance and absorptance."""
    N = n + 1j * x * lam / (4 * np.pi * d)
    delta = 2 * np.pi * N * d / lam
    e = np.cos(delta) - 1j * np.sin(delta) / N
    h = np.cos(delta) - 1j * N * np.sin(delta)
    refl = abs((e - h) / (e + h))**2
    trans = abs(2 / (e + h))**2
    return refl, trans, 1 - refl - trans


# ---- tests of the optical formulas ----
Rs, ts = sp.symbols("R t", positive=True)
balance = 1 - wafer_reflectance(Rs, ts) - wafer_transmittance(Rs, ts)
assert sp.simplify(balance - emissivity(Rs, ts)) == 0

depth = np.linspace(0, 1, 2001)
ray_error = emission_error = 0.0
for Rf, Rb, x in [(0.3, 0.3, 0.05), (0.3, 0.3, 1.5), (0.8, 0.8, 0.3),
                  (0.3, 0.8, 0.4), (0.7, 0.1, 0.2), (0.2, 0.0, 4.0)]:
    t = np.exp(-x)
    refl, trans, absorbed = trace_beam(Rf, Rb, t)
    emitted = emitted_from_front(Rf, Rb, depth, x + 0 * depth,
                                 1 + 0 * depth)
    formula = emissivity_unequal(Rf, Rb, t)
    ray_error = max(ray_error, abs(absorbed - formula))
    emission_error = max(emission_error, abs(emitted - absorbed))
    if Rf == Rb:
        assert abs(refl - wafer_reflectance(Rf, t)) < 1e-10
        assert abs(trans - wafer_transmittance(Rf, t)) < 1e-10
        assert abs(absorbed - emissivity(Rf, t)) < 1e-10
        assert abs(emitted - emissivity(Rf, t)) < 1e-8
        step = 1e-4
        slope = (trace_beam(Rf, Rb, t + step)[2]
                 - trace_beam(Rf, Rb, t - step)[2]) / (2 * step)
        assert abs(slope + (1 - Rf)**2 / (1 - Rf * t)**2) < 1e-5
assert ray_error < 1e-10 and emission_error < 1e-8

for R in (0.1, 0.3, 0.5):
    x = 1e-3
    thin = trace_beam(R, R, np.exp(-x))[2]
    assert abs(thin - x + x**2 * (1 + R) / (2 * (1 - R))) < 5 * x**3

# ---- example: inputs (rough, round) ----
thickness = 775e-4          # cm
wavelength = 2.5e-4         # cm
index = 3.5
alpha_ref = 20.0            # 1/cm at T_ref
T_ref = 600 + const.zero_Celsius
gap_zero = 1.2              # eV, linear extrapolation to 0 K
gap_slope = 3.5e-4          # eV/K
k_eV = const.k / const.e
c2 = const.h * const.c / const.k * 100      # cm K
R = ((index - 1) / (index + 1))**2


def absorption(T):
    return alpha_ref * (T / T_ref)**3 * np.exp(
        -gap_zero / (2 * k_eV) * (1 / T - 1 / T_ref))


def planck(T):
    """Spectral radiance at the pyrometer wavelength, relative units."""
    return 1 / np.expm1(c2 / (wavelength * T))


def pair_density(T):
    """Intrinsic density in 1/cm3; 2e19 is sqrt(Nc Nv) at 300 K."""
    gap = gap_zero - gap_slope * T
    return 2e19 * (T / 300)**1.5 * np.exp(-gap / (2 * k_eV * T))


print(f"wafer thickness {thickness*1e4:.0f} um, wavelength "
      f"{wavelength*1e4:.2f} um, index {index:.2f}")
print(f"photon energy {const.h*const.c/(wavelength*0.01)/const.e:.3f} eV, "
      f"gap at 800 C {gap_zero-gap_slope*(800+const.zero_Celsius):.3f} eV")
print(f"model: alpha0 {alpha_ref:.1f} 1/cm at 600 C, Eg0 {gap_zero:.2f} eV")
print(f"face reflectivity R {R:.4f}, opaque emissivity {1-R:.4f}")
print(f"second radiation constant c2 {c2*1e4:.1f} um K")
print(f"largest error, ray sum against formula {ray_error:.1e}")
print(f"largest error, emission against absorption {emission_error:.1e}")

print("ramp: true temperature, absorption, one-pass t, emissivity, reading")
emissivities = []
for celsius in (400, 500, 600, 700, 800):
    T = celsius + const.zero_Celsius
    alpha = absorption(T)
    t = np.exp(-alpha * thickness)
    eps = emissivity(R, t)
    emissivities.append(eps)
    T_app = brentq(lambda y: (1 - R) * planck(y) - eps * planck(T), 300, T)
    T_wien = 1 / (1 / T - wavelength / c2 * np.log(eps / (1 - R)))
    assert abs(T_app - T_wien) < 0.5 and T_app < T
    print(f"  {celsius} C: alpha {alpha:.3f} 1/cm, alpha*d "
          f"{alpha*thickness:.4f}, t {t:.4f}, eps {eps:.4f}, reads "
          f"{T_app-const.zero_Celsius:.1f} C, error {T_app-T:.1f} K")
assert np.all(np.diff(emissivities) > 0)

x600 = alpha_ref * thickness
t600 = np.exp(-x600)
eps600 = emissivity(R, t600)
print(f"600 C: wafer reflectance {wafer_reflectance(R, t600):.4f}, "
      f"transmittance {wafer_transmittance(R, t600):.4f}")
print(f"600 C: bounce ratio R^2 t^2 {R**2*t600**2:.5f}, "
      f"1-t {1-t600:.4f}, 1-Rt {1-R*t600:.4f}")
print(f"600 C: extinction index k {alpha_ref*wavelength/(4*np.pi):.2e}")

# ---- interference: one full fringe, then a finite band ----
fringe = wavelength**2 / (2 * index * thickness)
print(f"fringe spacing {fringe*1e7:.3f} nm, pyrometer band 50 nm, "
      f"fringes in band {50/(fringe*1e7):.1f}")
for celsius in (400, 600):
    x = absorption(celsius + const.zero_Celsius) * thickness
    t = np.exp(-x)
    eps = emissivity(R, t)
    phase = (np.arange(2000) + 0.5) / 2000
    slab = coherent_slab(index, x, thickness
                         + phase * wavelength / (2 * index), wavelength)
    assert abs(slab[0].mean() - wafer_reflectance(R, t)) < 1e-5
    assert abs(slab[1].mean() - wafer_transmittance(R, t)) < 1e-5
    assert abs(slab[2].mean() - eps) < 1e-5
    band = wavelength + 50e-7 * ((np.arange(20000) + 0.5) / 20000 - 0.5)
    band_mean = coherent_slab(index, x, thickness, band)[2].mean()
    assert abs(band_mean / eps - 1) < 0.01
    print(f"  {celsius} C: narrow-line eps {slab[2].min():.4f} to "
          f"{slab[2].max():.4f}, fringe mean {slab[2].mean():.4f}, "
          f"50 nm band {band_mean:.4f}")

# ---- other neglected effects ----
angle = np.radians(20)
c_out = np.cos(angle)
c_in = np.sqrt(1 - (np.sin(angle) / index)**2)
R_s = ((c_out - index * c_in) / (c_out + index * c_in))**2
R_p = ((index * c_out - c_in) / (index * c_out + c_in))**2
eps_angle = np.mean([emissivity(q, t600**(1 / c_in)) for q in (R_s, R_p)])
print(f"600 C, view at 20 degrees: eps {eps_angle:.4f}")
R_hot = ((index + 0.1 - 1) / (index + 0.1 + 1))**2
print(f"600 C, index larger by 0.1: eps {emissivity(R_hot, t600):.4f}")

R_film = 0.10
for celsius in (400, 600):
    t = np.exp(-absorption(celsius + const.zero_Celsius) * thickness)
    print(f"{celsius} C, rear-face reflectivity {R_film:.2f}: front eps "
          f"{emissivity_unequal(R, R_film, t):.4f}, equal faces "
          f"{emissivity(R, t):.4f}")

ramp, heat_capacity, conductivity = 250.0, 2.1, 0.4   # K/s, J/cm3K, W/cmK
rise = heat_capacity * ramp * thickness**2 / (2 * conductivity)
z = np.linspace(0, thickness, 2001)
T_profile = T_ref + rise * (z / thickness)**2
signal = emitted_from_front(R, R, z, absorption(T_profile),
                            planck(T_profile))


def uniform_signal(T):
    return emissivity(R, np.exp(-absorption(T) * thickness)) * planck(T)


T_eff = brentq(lambda y: uniform_signal(y) - signal, T_ref - 20, T_ref + 20)
assert T_ref < T_eff < T_ref + rise
print(f"ramp {ramp:.0f} K/s, heat capacity {heat_capacity:.1f} J/(cm3 K), "
      f"conductivity {conductivity:.1f} W/(cm K)")
print(f"rear face hotter than front by {rise:.2f} K; emission matches a "
      f"uniform wafer {T_eff-T_ref:.2f} K above the front")

lamp_T, lamp_fraction = 2800.0, 0.10
print(f"lamp {lamp_T:.0f} K, effective black fraction {lamp_fraction:.2f}")
for celsius in (400, 600, 700, 800):
    T = celsius + const.zero_Celsius
    t = np.exp(-absorption(T) * thickness)
    leak = (wafer_transmittance(R, t) * lamp_fraction * planck(lamp_T)
            / (emissivity(R, t) * planck(T)))
    print(f"  {celsius} C: leaked lamp light / wafer emission {leak:.3g}")

doping, implant_sheet = 1e18, 1e15      # 1/cm3, 1/cm2
print(f"substrate doping {doping:.0e} 1/cm3 (light: 1e+15), "
      f"activated implant {implant_sheet:.0e} 1/cm2")
for celsius in (400, 600):
    T = celsius + const.zero_Celsius
    ni = pair_density(T)
    light = np.hypot(1e15, 2 * ni) / (2 * ni) - 1
    heavy = np.hypot(doping, 2 * ni) / (2 * ni)
    eps_heavy = emissivity(R, np.exp(-absorption(T) * heavy * thickness))
    print(f"  {celsius} C: n_i {ni:.2e} 1/cm3, light doping adds "
          f"{100*light:.4f} % carriers, heavy doping gives eps "
          f"{eps_heavy:.4f}, implant/intrinsic carriers "
          f"{implant_sheet/(2*ni*thickness):.3f}")

print("all assertions hold")
```

Printed output:

```
wafer thickness 775 um, wavelength 2.50 um, index 3.50
photon energy 0.496 eV, gap at 800 C 0.824 eV
model: alpha0 20.0 1/cm at 600 C, Eg0 1.20 eV
face reflectivity R 0.3086, opaque emissivity 0.6914
second radiation constant c2 14387.8 um K
largest error, ray sum against formula 1.1e-16
largest error, emission against absorption 7.0e-14
ramp: true temperature, absorption, one-pass t, emissivity, reading
  400 C: alpha 0.857 1/cm, alpha*d 0.0664, t 0.9357, eps 0.0625, reads 252.3 C, error -147.7 K
  500 C: alpha 4.950 1/cm, alpha*d 0.3836, t 0.6814, eps 0.2789, reads 416.0 C, error -84.0 K
  600 C: alpha 20.000 1/cm, alpha*d 1.5500, t 0.2122, eps 0.5828, reads 578.0 C, error -22.0 K
  700 C: alpha 62.831 1/cm, alpha*d 4.8694, t 0.0077, eps 0.6877, reads 699.1 C, error -0.9 K
  800 C: alpha 164.122 1/cm, alpha*d 12.7194, t 0.0000, eps 0.6914, reads 800.0 C, error -0.0 K
600 C: wafer reflectance 0.3153, transmittance 0.1019
600 C: bounce ratio R^2 t^2 0.00429, 1-t 0.7878, 1-Rt 0.9345
600 C: extinction index k 3.98e-04
fringe spacing 1.152 nm, pyrometer band 50 nm, fringes in band 43.4
  400 C: narrow-line eps 0.0345 to 0.1132, fringe mean 0.0625, 50 nm band 0.0624
  600 C: narrow-line eps 0.5111 to 0.6645, fringe mean 0.5828, 50 nm band 0.5827
600 C, view at 20 degrees: eps 0.5836
600 C, index larger by 0.1: eps 0.5751
400 C, rear-face reflectivity 0.10: front eps 0.0500, equal faces 0.0625
600 C, rear-face reflectivity 0.10: front eps 0.5570, equal faces 0.5828
ramp 250 K/s, heat capacity 2.1 J/(cm3 K), conductivity 0.4 W/(cm K)
rear face hotter than front by 3.94 K; emission matches a uniform wafer 1.05 K above the front
lamp 2800 K, effective black fraction 0.10
  400 C: leaked lamp light / wafer emission 592
  600 C: leaked lamp light / wafer emission 1.87
  700 C: leaked lamp light / wafer emission 0.0289
  800 C: leaked lamp light / wafer emission 6.45e-06
substrate doping 1e+18 1/cm3 (light: 1e+15), activated implant 1e+15 1/cm2
  400 C: n_i 1.65e+16 1/cm3, light doping adds 0.0459 % carriers, heavy doping gives eps 0.6249, implant/intrinsic carriers 0.391
  600 C: n_i 2.60e+17 1/cm3, light doping adds 0.0002 % carriers, heavy doping gives eps 0.6745, implant/intrinsic carriers 0.025
all assertions hold
```
